\section*{Liouville--Lanczos recursion in the batch representation}

The dipole polarisability is a matrix element of the resolvent of a frequency-independent operator, the Liouvillian. On this page we derive that operator, reduce it to a tridiagonal matrix with zero diagonal, and obtain the polarisability at all frequencies from one chain of vectors for each direction of the applied field.

\subsection*{1. Premises and conventions}

\begin{enumerate}
\item Space is a finite set of points $n$, a grid or the sites of a lattice, with Cartesian coordinates $r_i(n)$. Orbitals are vectors on these points, and potentials act on them by multiplication.
\item The ground state is a closed shell. Its $N_v$ doubly occupied orbitals $\varphi_k$ are real orthonormal eigenvectors, with eigenvalues $\varepsilon_k$, of the real symmetric self-consistent Kohn--Sham Hamiltonian $h_0$. Each of the $N_c$ empty levels $\varepsilon_s$ lies above every occupied level.
\item A change $\delta\rho$ in the number of electrons per point changes the Hartree and exchange-correlation potential by $(f\delta\rho)(n)=\sum_{n'}f(n,n')\,\delta\rho(n')$. The kernel $f$ is real, symmetric and independent of frequency (the adiabatic approximation).
\item The nuclei are fixed and the electron has charge $-e$, in SI units. A uniform field $E(t)$ along direction $j$ adds the potential energy $e\,r_jE(t)$ for both spins. We work to first order in the field.
\item The ground state is stable, in the sense that the operator $D+K$ defined in Section 3 is positive definite.
\end{enumerate}

We take a field that vanishes in the remote past,
\begin{equation}
E(t)=E_0\left(e^{-izt/\hbar}+e^{iz^*t/\hbar}\right),\qquad z=\hbar\omega+i\eta,\quad \eta>0 .
\end{equation}
Values at real $z$ mean the limit $\eta\to0$ away from poles. We write the change of the density as $E_0(\rho'e^{-izt/\hbar}+\mathrm{c.c.})$ and that of the total potential as $E_0(w\,e^{-izt/\hbar}+\mathrm{c.c.})$. Premises 3 and 4 fix $w$, and the polarisability is the amplitude of the induced dipole per unit field:
\begin{equation}\label{eq:def}
w=e\,r_j+f\rho',\qquad \alpha_{ij}(z)=-e\sum_n r_i(n)\,\rho'(n).
\end{equation}
All brackets $\langle\cdot,\cdot\rangle$ below are bilinear sums over components, without complex conjugation.

\subsection*{2. The response orbitals}

Insert $\psi_k=e^{-i\varepsilon_kt/\hbar}(\varphi_k+\delta\varphi_k)$ into the time-dependent Kohn--Sham equation $i\hbar\,\partial_t\psi_k=(h_0+\delta v)\psi_k$. The terms of first order are
\begin{equation}
i\hbar\,\partial_t\,\delta\varphi_k=(h_0-\varepsilon_k)\,\delta\varphi_k+\delta v(t)\,\varphi_k .
\end{equation}
The source contains two exponentials, so we set
\begin{equation}
\delta\varphi_k=E_0\left[\varphi_k^+e^{-izt/\hbar}+(\varphi_k^-)^*e^{iz^*t/\hbar}\right].
\end{equation}
We equate the coefficients of each exponential and take the complex conjugate of the second equation. Since $h_0$ and $\varphi_k$ are real, the result is
\begin{equation}\label{eq:pm}
\pm z\,\varphi_k^\pm=(h_0-\varepsilon_k)\,\varphi_k^\pm+w\,\varphi_k .
\end{equation}
The density $2\sum_k|\psi_k|^2$ changes by $2\sum_k\varphi_k(\delta\varphi_k+\delta\varphi_k^*)$, whose amplitude is
\begin{equation}\label{eq:rho}
\rho'=2\sum_k\varphi_k\left(\varphi_k^++\varphi_k^-\right).
\end{equation}

The occupied components of $\varphi_k^\pm$ drop out of this sum. To see it, project Eq.~\eqref{eq:pm} on an occupied orbital. With $w_{k'k}=\langle\varphi_{k'},w\varphi_k\rangle=w_{kk'}$,
\begin{equation}
\langle\varphi_{k'},\varphi_k^+\rangle=\frac{w_{k'k}}{z-\varepsilon_{k'}+\varepsilon_k}=-\langle\varphi_k,\varphi_{k'}^-\rangle .
\end{equation}
Both coefficients multiply the same product $\varphi_k\varphi_{k'}$ in Eq.~\eqref{eq:rho}, so they cancel in pairs. We may therefore apply the projector
\begin{equation}
Q=1-\sum_k\varphi_k\varphi_k^{\mathsf T},
\end{equation}
which commutes with $h_0$, to Eq.~\eqref{eq:pm}. From here on $\varphi_k^\pm$ denotes the projected orbital, and the source term is $Qw\varphi_k$.

\subsection*{3. Batches and the Liouvillian}

A \emph{batch} is a list $q=(q_1,\dots,q_{N_v})$ of one vector per occupied orbital, each obeying $Qq_k=q_k$. Batches form a space of dimension $N_vN_c$ with the bracket $\langle q',q\rangle=\sum_k\langle q'_k,q_k\rangle$. We define the half sum and half difference of the response orbitals, and the dipole batch:
\begin{equation}
q_k=\tfrac12(\varphi_k^++\varphi_k^-),\qquad p_k=\tfrac12(\varphi_k^+-\varphi_k^-),\qquad (d_i)_k=Q\,r_i\varphi_k .
\end{equation}
With the abbreviation $\sigma[q]=\sum_k\varphi_kq_k$, a function of the point $n$, Eq.~\eqref{eq:rho} becomes $\rho'=4\sigma[q]$. Two operators on batches are needed:
\begin{equation}\label{eq:DK}
(Dq)_k=(h_0-\varepsilon_k)\,q_k,\qquad (Kq)_k=4\,Q\left(\varphi_k\,f\sigma[q]\right).
\end{equation}
Both are built from $h_0$, $f$ and the occupied orbitals, so no empty orbital has to be computed. The operator $D$ is symmetric with eigenvalues $\varepsilon_s-\varepsilon_k$, and it is positive definite by premise 2. The operator $K$ is symmetric because $\langle q',Kq\rangle=4\langle\sigma[q'],f\sigma[q]\rangle$.

By Eq.~\eqref{eq:def} the source batch, with members $Qw\varphi_k$, equals $e\,d_j+Kq$. Half the difference and half the sum of the two equations \eqref{eq:pm} then give
\begin{equation}\label{eq:qp}
zq=Dp,\qquad zp=(D+K)\,q+e\,d_j .
\end{equation}
The source cancels in the difference, which is why $K$ appears in one equation and not in the other. In block form,
\begin{equation}\label{eq:L}
(z-L)\begin{pmatrix}q\\p\end{pmatrix}=e\begin{pmatrix}0\\d_j\end{pmatrix},\qquad L=\begin{pmatrix}0&D\\D+K&0\end{pmatrix}.
\end{equation}
The Liouvillian $L$ is real, block off-diagonal and independent of $z$. Since $Qq_k=q_k$, we have $\sum_n r_i\,\sigma[q]=\langle d_i,q\rangle$, and Eq.~\eqref{eq:def} turns into
\begin{equation}\label{eq:res}
\alpha_{ij}(z)=-4e^2\left\langle(d_i,0),\,(z-L)^{-1}(0,d_j)\right\rangle .
\end{equation}
The factor 4 is the product of 2 for spin and 2 from $\varphi^++\varphi^-=2q$.

\subsection*{4. The biorthogonal chain}

For $K\neq0$ the matrix $L$ is not symmetric, so we build right vectors $v_l$ with $L$ and left vectors $u_l$ with $L^{\mathsf T}$. Call a vector of the form $(q,0)$ \emph{upper} and one of the form $(0,p)$ \emph{lower}. Assume $d_j\neq0$, choose a real number $b_1\neq0$, and start from
\begin{equation}
v_1=(0,d_j)/b_1
\end{equation}
and from any real lower vector $u_1$ with $\langle u_1,v_1\rangle=1$. With $u_0=v_0=0$ and $a_l=\langle u_l,Lv_l\rangle$, the recursion is
\begin{equation}\label{eq:lan}
\begin{aligned}
\tilde v_{l+1}&=Lv_l-a_lv_l-c_lv_{l-1}, & v_{l+1}&=\tilde v_{l+1}/b_{l+1},\\
\tilde u_{l+1}&=L^{\mathsf T}u_l-a_lu_l-b_lu_{l-1}, & u_{l+1}&=\tilde u_{l+1}/c_{l+1}.
\end{aligned}
\end{equation}
The condition $\langle u_{l+1},v_{l+1}\rangle=1$ fixes the product
\begin{equation}
b_{l+1}c_{l+1}=\langle\tilde u_{l+1},\tilde v_{l+1}\rangle
\end{equation}
and leaves its division into two factors free. The chain continues as long as this product is nonzero.

\paragraph{Biorthogonality.} Suppose that $\langle u_{l'},v_{l''}\rangle=\delta_{l'l''}$ for all indices up to $l$. Then $\langle u_l,\tilde v_{l+1}\rangle=0$ by the definition of $a_l$. For $l'<l$,
\begin{equation}
\langle u_{l'},\tilde v_{l+1}\rangle=\langle L^{\mathsf T}u_{l'},v_l\rangle-c_l\,\delta_{l',l-1}=0,
\end{equation}
because $L^{\mathsf T}u_{l'}=c_{l'+1}u_{l'+1}+a_{l'}u_{l'}+b_{l'}u_{l'-1}$, whose bracket with $v_l$ is $c_l\delta_{l',l-1}$. Exchanging left and right gives $\langle\tilde u_{l+1},v_{l'}\rangle=0$ for $l'\le l$. By induction the two sequences are biorthonormal.

\paragraph{Zero diagonal.} Both $L$ and $L^{\mathsf T}$ turn upper vectors into lower ones and lower into upper. Suppose that $u_l$ and $v_l$ are of one type and that $u_{l-1}$ and $v_{l-1}$ are of the other, as holds for $l=1$. Then $Lv_l$ and $u_l$ occupy different blocks, so
\begin{equation}
a_l=0 .
\end{equation}
The remaining terms of $\tilde v_{l+1}$ and $\tilde u_{l+1}$ all have the type opposite to that of $v_l$, which completes the induction. Vectors with odd $l$ are lower, and vectors with even $l$ are upper.

\subsection*{5. The polarisability from one chain}

Collect $v_1,\dots,v_m$ as the columns of $V_m$, and let $\mathbf e_l$ be the unit vectors of length $m$. The first line of Eq.~\eqref{eq:lan} reads
\begin{equation}\label{eq:T}
LV_m=V_mT_m+\tilde v_{m+1}\mathbf e_m^{\mathsf T},\qquad
T_m=\begin{pmatrix}0&c_2&&\\b_2&0&\ddots&\\&\ddots&\ddots&c_m\\&&b_m&0\end{pmatrix}.
\end{equation}
Define $g=(z-T_m)^{-1}\mathbf e_1$, with components $g_l(z)$. Equation~\eqref{eq:T} gives $(z-L)V_mg=v_1-g_m\tilde v_{m+1}$, and hence
\begin{equation}
(z-L)^{-1}v_1=\sum_{l=1}^m g_lv_l+g_m\,(z-L)^{-1}\tilde v_{m+1}.
\end{equation}
Inserted into Eq.~\eqref{eq:res}, the sum yields the $m$-step polarisability
\begin{equation}\label{eq:main}
\boxed{\;\alpha^{(m)}_{ij}(z)=\sum_{l=1}^m\zeta_l(i)\left[(z-T_m)^{-1}\right]_{l1},\qquad
\zeta_l(i)=-4e^2b_1\left\langle(d_i,0),v_l\right\rangle\;}
\end{equation}
and the last term yields its error,
\begin{equation}\label{eq:err}
\alpha_{ij}-\alpha^{(m)}_{ij}=-4e^2b_1\,g_m\left\langle(d_i,0),(z-L)^{-1}\tilde v_{m+1}\right\rangle .
\end{equation}
If the chain closes, meaning $\tilde v_{m+1}=0$, the error vanishes at every $z$. Neither $T_m$ nor $\zeta_l(i)$ depends on $z$, and the recursion does not depend on $i$. One chain started from $d_j$ therefore supplies column $j$ of the tensor at all frequencies. The weights $\zeta_l(i)$ vanish for odd $l$, because $(d_i,0)$ is upper and those $v_l$ are lower.

To find $g$, write out the rows of $(z-T_m)g=\mathbf e_1$, with $g_{m+1}=0$:
\begin{equation}
zg_1-c_2g_2=1,\qquad -b_lg_{l-1}+zg_l-c_{l+1}g_{l+1}=0\quad(2\le l\le m).
\end{equation}
The last row gives $g_m=b_mg_{m-1}/z$. Substituting each row into the one above it gives, wherever the denominators are nonzero,
\begin{equation}\label{eq:F}
g_l=b_lF_l\,g_{l-1},\qquad F_m=\frac1z,\qquad F_l=\frac{1}{z-b_{l+1}c_{l+1}F_{l+1}} .
\end{equation}
The first row then gives $g_1=F_1$, so the $(1,1)$ element of the resolvent is the continued fraction
\begin{equation}\label{eq:cf}
g_1(z)=\cfrac{1}{z-\cfrac{b_2c_2}{z-\cfrac{b_3c_3}{z-\cdots}}}\,,
\end{equation}
which ends with $b_mc_m/z$. Each new frequency costs one downward sweep for the $F_l$ and one upward sweep for the $g_l$, a number of scalar operations proportional to $m$.

Every $F_l$ is odd in $z$, and $g_l$ contains $l$ such factors. The sum in Eq.~\eqref{eq:main} runs over even $l$, so $\alpha^{(m)}_{ij}$ is even in $z$. Expansion along the last row gives $\det T_m=-b_mc_m\det T_{m-2}$, with $\det T_1=0$ and $\det T_2=-b_2c_2$. Thus $T_m$ is singular for odd $m$ and invertible for even $m$. We take $m$ even from now on, so that Eq.~\eqref{eq:main} can be evaluated at $z=0$.

\subsection*{6. A start that excludes breakdown}

The recursion breaks down if $\langle\tilde u_{l+1},\tilde v_{l+1}\rangle$ vanishes while $\tilde v_{l+1}\neq0$. The freedom in $u_1$ lets us exclude this. By premises 2 and 5 the symmetric matrix
\begin{equation}
G=\begin{pmatrix}D+K&0\\0&D\end{pmatrix}
\end{equation}
is positive definite, and block multiplication shows that $GL=L^{\mathsf T}G$. So $L$ is self-adjoint in the scalar product defined by $G$. Its eigenvalues are real, and the inverse in Eq.~\eqref{eq:res} exists for $\eta>0$.

Choose $u_1=Gv_1$, which requires $b_1^2=\langle d_j,Dd_j\rangle$. If $u_{l'}=Gv_{l'}$ and $c_{l'}=b_{l'}$ up to step $l$, then Eq.~\eqref{eq:lan} gives $\tilde u_{l+1}=G\tilde v_{l+1}$. The product $b_{l+1}c_{l+1}=\langle\tilde v_{l+1},G\tilde v_{l+1}\rangle$ is then positive unless the chain has closed. Taking both factors equal to its positive square root continues the induction. The matrix $T_m$ is now real symmetric, so the poles of $\alpha^{(m)}_{ij}$ are real. The $v_l$ are orthonormal with respect to $G$, so the chain closes after at most $2N_vN_c$ steps.

Let $\xi_l$ be the nonzero batch of $v_l$, and put $M_l=D$ for odd $l$ and $M_l=D+K$ for even $l$. With $\xi_0=0$ and $\xi_1=d_j/b_1$, the working recursion is
\begin{equation}\label{eq:work}
\tilde\xi_{l+1}=M_l\xi_l-b_l\xi_{l-1},\qquad
b_{l+1}^2=\langle\tilde\xi_{l+1},M_{l+1}\tilde\xi_{l+1}\rangle,\qquad
\xi_{l+1}=\tilde\xi_{l+1}/b_{l+1}.
\end{equation}
The batch $M_{l+1}\tilde\xi_{l+1}$ formed for the norm, divided by $b_{l+1}$, is the first term of the next step. Each step thus needs one application of $D$ or of $D+K$.

With this start the diagonal element follows from the continued fraction alone. We have $L^{\mathsf T}(d_j,0)=(0,Dd_j)=b_1u_1$, so $\langle(d_j,0),Lv_l\rangle=b_1\delta_{l1}$. Take the bracket of Eq.~\eqref{eq:T} with $(d_j,0)$. The remainder drops out, since $\tilde v_{m+1}$ is lower for even $m$, and we find $\zeta(j)^{\mathsf T}T_m=-4e^2b_1^2\,\mathbf e_1^{\mathsf T}$. Multiplying $(z-T_m)g=\mathbf e_1$ by $\zeta(j)^{\mathsf T}$ and using $\zeta_1(j)=0$ gives
\begin{equation}\label{eq:diag}
\alpha^{(m)}_{jj}(z)=-4e^2b_1^2\,\frac{g_1(z)}{z}.
\end{equation}

\subsection*{7. Illustration: a $\pi$-electron model of benzene}

Six electrons occupy six sites $n=0,\dots,5$ at $(x,y)=R(\cos\theta_n,\sin\theta_n)$, with $\theta_n=n\pi/3$. The Hamiltonian $h_0$, taken as already self-consistent, has the element $-J$ between neighbours, the energy $-\Delta$ on site 1 and zero on the other sites. For two sites a distance $r_{nn'}$ apart we assume the kernel
\begin{equation}
f(n,n')=\frac{U}{\sqrt{1+\left(4\pi\epsilon_0U\,r_{nn'}/e^2\right)^2}} .
\end{equation}
The assumed parameters are $R=1.4$~\AA, $J=2.5$~eV and $U=10$~eV, and all results below belong to this model. The smallest eigenvalue of $f$ is $1.30$~eV. It is positive, so $K$ is positive semidefinite and premise 5 follows from premise 2. The field is along $x$.

\paragraph{The symmetric ring.} For $\Delta=0$ the levels are $-2J\cos(\nu\pi/3)$ with $\nu=0,\pm1,\pm2,3$. The occupied orbitals are $1/\sqrt6$, $\cos\theta_n/\sqrt3$ and $\sin\theta_n/\sqrt3$. Multiplying them by $x$ and projecting gives
\begin{equation}
d_x=\frac{R}{2\sqrt3}\,(0,\ \cos2\theta_n,\ \sin2\theta_n),\qquad \langle d_x,d_x\rangle=\frac{R^2}{2},\qquad \sigma[d_x]=\frac{x}{6}.
\end{equation}
The nonzero members connect the level $-J$ to the level $J$, so $Dd_x=2Jd_x$. The kernel is an even periodic function of $n-n'$, so $fx=\hat fx$ with $\hat f=\sum_nf(0,n)\cos\theta_n=7.49$~eV. Equation~\eqref{eq:DK} then gives $Kd_x=\tfrac23\hat f\,d_x$. In Eq.~\eqref{eq:work} we obtain $b_1^2=JR^2$, $b_2^2=2J(2J+\tfrac23\hat f)$ and $\tilde\xi_3=0$. The chain closes at $m=2$, and Eq.~\eqref{eq:diag} becomes
\begin{equation}
\alpha_{xx}(z)=\frac{4e^2JR^2}{b_2^2-z^2}.
\end{equation}
The kernel moves the pole from $2J=5$~eV to $b_2=7.07$~eV, and the static value is $\alpha_{xx}(0)/4\pi\epsilon_0=5.65$~\AA$^3$.

\paragraph{The ring with one site shifted.} An assumed shift $\Delta=2$~eV removes the sixfold symmetry and the mirror symmetry $y\to-y$. The gap between occupied and empty levels is now $4.39$~eV. Equation~\eqref{eq:work} gives $b_2=7.11$, $b_3=1.08$, $b_4=6.42$ and $b_5=2.89$~eV, and the chain closes at $m=2N_vN_c=18$. The lowest positive eigenvalue of $T_{18}$ is $4.99$~eV. We evaluate the response at $z=0$ and at $z_1=4$~eV, below that pole.

For a comparison that uses no chain, keep the source in Eq.~\eqref{eq:qp} as $Qw\varphi_k$, eliminate $p$ and expand $q$ in the empty orbitals $\varphi_s$. This gives $\rho'=\chi_0w$ with
\begin{equation}
\chi_0(n,n')=4\sum_{k,s}\frac{(\varepsilon_s-\varepsilon_k)\,\varphi_k(n)\varphi_s(n)\,\varphi_k(n')\varphi_s(n')}{z^2-(\varepsilon_s-\varepsilon_k)^2}.
\end{equation}
Together with Eq.~\eqref{eq:def} it yields the direct solution, which takes a new matrix inversion at each frequency:
\begin{equation}\label{eq:direct}
\alpha_{ij}(z)=-e^2\left\langle r_i,(1-\chi_0f)^{-1}\chi_0\,r_j\right\rangle .
\end{equation}
The table lists $\alpha/4\pi\epsilon_0$ in \AA$^3$. All rows labelled by $m$ come from Eq.~\eqref{eq:main} and the single chain started from $d_x$.

\begin{center}
\begin{tabular}{ccccc}
\hline
$m$ & $\alpha_{xx}(0)$ & $\alpha_{yx}(0)$ & $\alpha_{xx}(z_1)$ & $\alpha_{yx}(z_1)$\\
\hline
2 & $5.4654$ & $0.0598$ & $7.9959$ & $0.0875$\\
4 & $5.6199$ & $0.0811$ & $8.5484$ & $0.1413$\\
8 & $5.6512$ & $-0.0303$ & $8.9617$ & $-0.4564$\\
18 & $5.6512$ & $-0.0269$ & $8.9635$ & $-0.4234$\\
\hline
Eq.~\eqref{eq:direct} & $5.6512$ & $-0.0269$ & $8.9635$ & $-0.4234$\\
\hline
\end{tabular}
\end{center}

The closed chain reproduces both tensor elements of the direct solution at both frequencies, as Eq.~\eqref{eq:err} requires for $\tilde v_{m+1}=0$.